# Energy-independent spin precession in a single-mode Datta-Das channel

**Question: why does the Datta-Das precession angle not depend on energy, and how long is the channel for a spin flip in InGaAs?**

I am asked to show that the spin precession angle in a single-mode Datta-Das channel of length \(L\) is \(2m\alpha L/\hbar^2\) at every electron energy, and to find the length that rotates the spin by \(\pi\) in InGaAs with \(\alpha = 10^{-11}\) eV m. I am stuck on the first part. The Rashba splitting is \(2\alpha k\), which grows with \(k\), so I expect fast electrons to precess differently from slow ones. I also do not see why reflections inside the channel, or the confinement that makes it single-mode, leave the angle alone. Is the statement exact?

**Answer**

It is exact for the Hamiltonian projected on one transverse mode, with constant \(m\) and \(\alpha\) and no magnetic field. Outside that model it has corrections, two of which are worked out below.

### The one-mode Hamiltonian

Take a two-dimensional electron gas in the \(xy\) plane with a parabolic band, current along \(x\), and hard walls at \(y=0\) and \(y=W\). With \(k_j=-i\partial_j\) and \(a=\hbar^2/2m\),

\[ H = a(k_x^2+k_y^2) + V(x) + \alpha(\sigma_x k_y-\sigma_y k_x), \qquad \alpha>0 . \]

The transverse modes are \(f_n=\sqrt{2/W}\sin(n\pi y/W)\) with energies \(E_n=a\pi^2n^2/W^2\). Projecting on \(f_1\) removes the \(\sigma_x\) term, because \(\langle f_1|k_y|f_1\rangle=-i\int f_1f_1'\,dy=-\tfrac{i}{2}[f_1^2]_0^W=0\). For \(V=0\) and \(k\equiv k_x\),

\[ H_1=E_1+ak^2-\alpha k\,\sigma_y . \]

This commutes with \(\sigma_y\), whose eigenvalue is \(s=\pm1\). The spin axis is the same for all \(k\).

### Two wave numbers at one energy

Define \(\varepsilon=E-E_1\), \(k_{so}=\alpha/2a=m\alpha/\hbar^2\) and \(E_{so}=ak_{so}^2=\alpha^2/4a\). Completing the square with \(\alpha=2ak_{so}\) and \(s^2=1\),

\[ \varepsilon=ak^2-2a s k_{so}k=a(k-sk_{so})^2-E_{so}. \]

The branches are one parabola shifted to \(\pm k_{so}\). The group velocity is \(v=2a(k-sk_{so})/\hbar\), so the right-moving root has \(k-sk_{so}>0\):

\[ k_s=s\,k_{so}+\kappa,\qquad \kappa=\sqrt{(\varepsilon+E_{so})/a},\qquad \varepsilon>-E_{so}. \]

Both right-movers have velocity \(2a\kappa/\hbar=\hbar\kappa/m\). The energy enters only through \(\kappa\), which cancels in the difference:

\[ k_+-k_-=2k_{so}. \]

Transport is at fixed energy, so this horizontal distance between the parabolas is what matters, and the vertical distance at fixed \(k\) is not. For \(-E_{so}<\varepsilon<0\) one has \(\kappa<k_{so}\), so \(k_-\) is negative although that state moves right, and the difference is unchanged.

### The angle

Write the spinor at \(x=0\) as \(\chi=c_+|{+}\rangle+c_-|{-}\rangle\) in \(\sigma_y\) eigenstates. Each part acquires \(e^{ik_sL}=e^{i\kappa L}e^{isk_{so}L}\), and \(s\) can be replaced by the operator:

\[ \psi(L)=e^{i\kappa L}\,e^{i\phi\sigma_y}\chi,\qquad \phi=k_{so}L,\qquad e^{i\phi\sigma_y}=\cos\phi+i\sigma_y\sin\phi=\begin{pmatrix}\cos\phi&\sin\phi\\-\sin\phi&\cos\phi\end{pmatrix}. \]

The expansion uses \(\sigma_y^2=1\), and the matrix is in the \(\sigma_z\) basis. For injection along \(+x\), \(\chi=(1,1)/\sqrt2\) goes to \((c+u,\,c-u)/\sqrt2\) with \(c=\cos\phi\), \(u=\sin\phi\). Then

\[ \langle\sigma_x\rangle=(c+u)(c-u)=\cos2\phi,\qquad \langle\sigma_z\rangle=\tfrac12[(c+u)^2-(c-u)^2]=2cu=\sin2\phi . \]

The spin turns from \(+x\) toward \(+z\), which is a rotation about \(-y\), by

\[ \theta=2\phi=(k_+-k_-)L=\frac{2m\alpha L}{\hbar^2}. \]

The overlap with \(\chi\) is \(\tfrac12[(c+u)+(c-u)]=c\), so an ideal \(+x\) analyzer passes the fraction \(\cos^2(\theta/2)\).

Your expectation is half right. At the mean wave number \(\kappa\) the splitting is \(2\alpha\kappa\), so fast electrons do precess faster in time, at the rate \(2\alpha\kappa/\hbar\). They also leave sooner, after \(L/v=mL/\hbar\kappa\). The product is \(2m\alpha L/\hbar^2\), with \(\kappa\) cancelled. The cancellation needs a splitting proportional to the velocity. A fixed splitting \(-b\sigma_y\) in place of the Rashba term gives \(k_\pm=\sqrt{(\varepsilon\pm b)/a}\approx\kappa_0\pm b/(2a\kappa_0)\) to first order in \(b/\varepsilon\), with \(\kappa_0=\sqrt{\varepsilon/a}\), and so \(\theta\approx bL/(a\kappa_0)\propto\varepsilon^{-1/2}\).

### Reflections and the ends of the channel

The argument above assumed that both spin parts enter and leave with equal amplitudes. To check this, let \(\alpha(x)\) vanish in the leads and restore \(V(x)\). Hermiticity requires the symmetrized coupling \(-\tfrac12(\alpha k+k\alpha)\sigma_y\), which gives

\[ -a\psi''+i\sigma_y\left(\alpha\psi'+\tfrac12\alpha'\psi\right)+V\psi=\varepsilon\psi . \]

Define \(\Theta(x)=\int_{-\infty}^x\alpha\,dx'/2a\), so that \(\alpha=2a\Theta'\) and \(\tfrac12\alpha'=a\Theta''\), and set \(\psi=U\varphi\) with \(U=e^{i\Theta\sigma_y}\). Since \(U\) commutes with \(\sigma_y\),

\[ \psi'=U(\varphi'+i\Theta'\sigma_y\varphi),\qquad \psi''=U(\varphi''+2i\Theta'\sigma_y\varphi'+i\Theta''\sigma_y\varphi-\Theta'^2\varphi). \]

The kinetic and Rashba terms become

\[ -a\psi''=U\left(-a\varphi''-2ia\Theta'\sigma_y\varphi'-ia\Theta''\sigma_y\varphi+a\Theta'^2\varphi\right), \]
\[ i\sigma_y\left(\alpha\psi'+\tfrac12\alpha'\psi\right)=U\left(2ia\Theta'\sigma_y\varphi'-2a\Theta'^2\varphi+ia\Theta''\sigma_y\varphi\right). \]

In the sum the terms containing \(\sigma_y\) cancel, leaving

\[ -a\varphi''+\left(V-a\Theta'^2\right)\varphi=\varepsilon\varphi . \]

This equation has no spin in it. For \(\varepsilon>0\) and lead wave number \(\kappa_0\), its scattering solution is \(\chi(e^{i\kappa_0x}+r_0e^{-i\kappa_0x})\) on the left and \(\chi\,t_0e^{i\kappa_0x}\) on the right, with scalar \(r_0(\varepsilon)\) and \(t_0(\varepsilon)\). On the left \(U=1\), and on the right \(U\) is constant, so the \(2\times2\) amplitudes are

\[ t=t_0(\varepsilon)\,e^{i\Theta(\infty)\sigma_y},\qquad r=r_0(\varepsilon)\,\mathbb 1,\qquad \theta=2\Theta(\infty)=\frac{2m}{\hbar^2}\int\alpha\,dx . \]

The spin direction is tied to position through \(U(x)\). An electron that is reflected unwinds its rotation on the way back, so every path from left to right ends with the same angle, and \(V\) changes only the spin-independent amplitude \(t_0\). The same proof holds for any coupling linear in \(k\) with a fixed spin axis, which covers a linear Dresselhaus term in the projected model, with a changed axis and strength. It fails for scattering that is not scalar: a magnetic field, magnetic impurities, or spin-dependent reflection at real ferromagnetic contacts. Terms cubic in \(k\) also spoil it, as the next section shows for one such term.

### What the projection left out

The term \(\alpha\sigma_xk_y\) couples \(f_1\) to higher modes. Because \(\sigma_x\) anticommutes with \(\sigma_y\) and is unitary, it maps \(|s\rangle\) to \(|{-s}\rangle\) times a phase. At fixed \(k\) and \(V=0\), the state \((1,s)\) has energy \(E_1+ak^2-s\alpha k\) and \((n,-s)\) has \(E_n+ak^2+s\alpha k\). With \(\Delta_n=E_n-E_1\) and \(K_n=\langle f_n|k_y|f_1\rangle\), second-order perturbation theory and a geometric series in \(2\alpha k/\Delta_n\) give

\[ \delta E_s=-\alpha^2\sum_{n>1}\frac{|K_n|^2}{\Delta_n+2s\alpha k}=-\alpha^2\sum_{n>1}\frac{|K_n|^2}{\Delta_n}\left[1-\frac{2s\alpha k}{\Delta_n}+\frac{4\alpha^2k^2}{\Delta_n^2}-\frac{8s\alpha^3k^3}{\Delta_n^3}+\dots\right]. \]

This needs \(\alpha|K_n|\ll\Delta_n\), which means \(q\equiv k_{so}W\ll1\), and \(2\alpha k\ll\Delta_2\).

The sums are easier in terms of \(y_n=\langle f_n|y|f_1\rangle\). For \(h=ak_y^2\), \([k_y,y]=-i\) gives \([h,y]=-2iak_y\). Its \((n,1)\) element is \(\Delta_ny_n=-2iaK_n\), so \(|K_n|=\Delta_n|y_n|/2a\). Directly, with \(w=\pi y/W\) and \(n\) even,

\[ K_n=-\frac{2i}{W}\int_0^\pi\sin nw\cos w\,dw=-\frac{2i}{W}\left[\frac1{n+1}+\frac1{n-1}\right]=-\frac{4in}{W(n^2-1)}, \]

from \(\sin nw\cos w=\tfrac12[\sin(n+1)w+\sin(n-1)w]\). For odd \(n\) the integral vanishes. With \(\Delta_n=a\pi^2(n^2-1)/W^2\) this gives \(|y_n|=8nW/[\pi^2(n^2-1)^2]\).

Order \(k^0\). The identity \([y,[h,y]]=2yhy-y^2h-hy^2\) has expectation value \(2\sum_n\Delta_n|y_n|^2\) in \(f_1\), and it also equals \(-2ia[y,k_y]=2a\). Hence \(\sum\Delta_n|y_n|^2=a\), and the shift is \(-\alpha^2\sum\Delta_n|y_n|^2/4a^2=-\alpha^2/4a=-E_{so}\), the same for both spins.

Order \(k^1\). The term is \(+2s\alpha^3k\sum|y_n|^2/4a^2=s\alpha k\cdot2k_{so}^2\,\mathrm{var}\,y\), where completeness gives \(\sum_{n>1}|y_n|^2=\langle y^2\rangle-\langle y\rangle^2\). With \(\eta=y-W/2\) and \(p=2\pi/W\), \(f_1^2=(1+\cos p\eta)/W\). The first part contributes \(W^2/12\). For the second, the antiderivative of \(\eta^2\cos p\eta\) is \(\eta^2\sin p\eta/p+2\eta\cos p\eta/p^2-2\sin p\eta/p^3\). The sines vanish at \(\eta=\pm W/2\) and the cosine is \(-1\), so the integral is \(-2W/p^2=-W^3/2\pi^2\). Thus \(\mathrm{var}\,y=W^2(1/12-1/2\pi^2)\). Added to \(-s\alpha k\), the term replaces \(\alpha\) by

\[ \alpha_1=\alpha\left[1-\left(\tfrac16-\tfrac1{\pi^2}\right)q^2\right]. \]

Order \(k^2\). This replaces \(a\) by \(a_1=a-\alpha^4\sum|y_n|^2/(a^2\Delta_n)\), a spin-independent change of relative order \(q^4\).

Order \(k^3\). The term is \(+s\,\gamma k^3\) with \(\gamma=8\alpha^5\sum|K_n|^2/\Delta_n^4=(2\alpha^5/a^2)\sum|y_n|^2/\Delta_n^2\). Fourth-order perturbation theory does not compete with it: it carries \(\alpha^4\) times powers of \(\alpha k\), so it adds an \(\alpha^5k\) term (relative order \(q^4\) in \(\alpha_1\)) and reaches \(k^3\) only at \(\alpha^7\).

Setting \(E_+(k_+)=E_-(k_-)\) gives \(a_1(k_+^2-k_-^2)-\alpha_1(k_++k_-)+\gamma(k_+^3+k_-^3)=0\). Dividing by \(a_1(k_++k_-)\),

\[ k_+-k_-=\frac{\alpha_1}{a_1}-\frac{\gamma}{a_1}\left(k_+^2-k_+k_-+k_-^2\right). \]

With \(\kappa\) now the mean of \(k_\pm\), the bracket equals \(\kappa^2+\tfrac34(k_+-k_-)^2\), whose energy-dependent part at leading order is \(\kappa^2\). Relative to \(2k_{so}=\alpha/a\) the correction is \(-\gamma\kappa^2/\alpha\). Inserting \(\alpha^4=16a^4q^4/W^4\) and \(\Delta_n^{-2}=W^4/[a^2\pi^4(n^2-1)^2]\),

\[ \frac{k_+-k_-}{2k_{so}}=1-\left(\tfrac16-\tfrac1{\pi^2}\right)q^2+O(q^4)_{\rm const}-32\,S\,q^4(\kappa W)^2,\qquad S=\sum_{n\ \rm even}\frac{(|y_n|/W)^2}{\pi^4(n^2-1)^2}. \]

Numerically \(1/6-1/\pi^2=0.065345\) and \(32S=1.1846\times10^{-3}\). In a uniform, infinite hard-wall wire, mixing changes the rotation per unit length, \(k_+-k_-\), at relative order \(q^2\) and makes it depend on energy first at order \(q^4\). This does not cover the ends of a finite channel. Where \(\alpha\) switches on and off, mixing adds to the angle a term that does not grow with \(L\) and that depends on energy already at relative order \(q^2\). That term is not derived here, and for a channel of length near \(L_\pi\) it can exceed the \(q^4\) drift.

### Nonparabolicity

A simple model keeps \(\alpha\) fixed and takes \(\epsilon_0(1+\beta\epsilon_0)=ak^2+E_1\) with \(E=\epsilon_0-s\alpha k\), where \(E\) is counted from the two-dimensional band edge. Substituting \(\epsilon_0=E+s\alpha k\), the left side is \(E(1+\beta E)+s\alpha k(1+2\beta E)+\beta\alpha^2k^2\), so

\[ (a-\beta\alpha^2)k^2-s\alpha(1+2\beta E)\,k+E_1-E(1+\beta E)=0 . \]

For \(E(1+\beta E)>E_1\) and \(a>\beta\alpha^2\) each spin has one positive root. The discriminant does not depend on \(s\), so the square roots cancel in the difference:

\[ k_+-k_-=\frac{\alpha(1+2\beta E)}{a-\beta\alpha^2}. \]

The band grows heavier with energy, and the angle grows with it. This direction belongs to the fixed-\(\alpha\) model. In a Kane-type band \(\alpha\) itself falls with energy, which is not modelled here and can cancel or reverse the drift.

### The length for a rotation by \(\pi\)

Setting \(\theta=\pi\) gives \(L_\pi=\pi/2k_{so}=\pi\hbar^2/(2m\alpha)\). The problem does not state the mass. I take \(m\approx0.04\,m_0\), a rough size for InGaAs, where the actual value depends on composition and well. With \(\alpha=10^{-11}\) eV m \(=10.0\) meV nm and \(\hbar^2/2m_0=38.0998\) meV nm²,

\[ a=\frac{38.0998}{0.04}=952.50\ \text{meV nm}^2,\qquad k_{so}=\frac{10.0}{2\times952.50}=5.249\times10^{-3}\ \text{nm}^{-1}, \]
\[ L_\pi=\frac{\pi}{1.04987\times10^{-2}\ \text{nm}^{-1}}=299\ \text{nm}\approx0.30\ \mu\text{m}. \]

Since \(L_\pi\propto1/m\), a mass of \(0.05\,m_0\) gives 239 nm. The answer is about \(0.3\ \mu\)m, limited by the mass, and the extra digits below serve only to compare quantities within the model.

The remaining parameters are round model choices. For \(W=40\) nm, \(E_1=5.875\) meV and \(\Delta_2=17.626\) meV, so \(\varepsilon=1\), 5 and 15 meV are all single-mode, and \(E_{so}=0.02625\) meV. At 1 meV, \(k_+-k_-=0.038074-0.027575=0.010499\) nm⁻¹. At 15 meV, \(0.130851-0.120352=0.010499\) nm⁻¹, although \(\kappa\) has risen from 0.0328 to 0.1256 nm⁻¹. At \(\varepsilon=-0.0131\) meV the right-movers are \(0.008961\) and \(-0.001538\) nm⁻¹, with the same difference.

The numerical check that follows this text integrates the two-component equation directly for \(\alpha(x)=\tfrac{\alpha}{2}[\tanh(x/d)-\tanh((x-L)/d)]\), whose integral is \(\alpha L\), with \(d=5\) nm and a barrier \(V_0\exp[-((x-0.3L)/w_b)^2]\), \(V_0=3\) meV, \(w_b=10\) nm. For \(L=200\) nm the formula gives \(\theta=200\times1.04987\times10^{-2}=2.0997\) rad. The transmission is 0.5305, 0.9250 and 0.9964 at the three energies, while the angle is 2.099747 rad and the analyzer fraction 0.247686 at each. The length at which the transmitted spin is reversed comes out as 299.235 nm at both 1 and 15 meV. A fixed splitting \(b=0.7245\) meV, without the barrier, gives 2.1040 rad at 5 meV and 1.2127 rad at 15 meV, against 2.0997 and 1.2123 rad from the first-order formula \(bL/(a\kappa_0)\).

For mixing, \(q=5.249\times10^{-3}\times40=0.2100\), and the predicted constant change relative to \(2k_{so}\) is \(-0.065345\,q^2=-2.881\times10^{-3}\). Diagonalization with 30 modes gives \(-2.848\times10^{-3}\) at 1 meV and \(-2.902\times10^{-3}\) at 15 meV, and the differences from the \(q^2\) term are tested to be below \(0.05\,q^4\). The length \(\pi/(k_+-k_-)\), which leaves out the ends of the channel, moves to 300.1 nm at both energies. The predicted drift between them is

\[ -1.1846\times10^{-3}\times(0.2100)^4\times(25.286-1.768)=-5.42\times10^{-5}, \]

and the diagonalization gives \(-5.36\times10^{-5}\), smaller in magnitude by 1% of the prediction.

For nonparabolicity take the round value \(\beta=1.0\) eV⁻¹ \(=10^{-3}\) meV⁻¹, for which \(\beta\alpha^2/a=1.050\times10^{-4}\). At \(E=6.875\) meV the ratio \((k_+-k_-)/2k_{so}\) is \((1+2\times10^{-3}\times6.875)/(1-1.050\times10^{-4})=1.0139\), and at 20.875 meV it is 1.0419. \(L_\pi\) falls from 295 to 287 nm. The drift of 0.028 relative to \(2k_{so}\) is about 500 times the mixing drift of \(k_+-k_-\) in the infinite wire. Within this fixed-\(\alpha\) model and for these parameters, the band shape, and not the confinement, therefore limits the energy independence of the rotation per unit length.

## Computed results

```
m/m0 (rough) = 0.04; alpha = 1e-11 eV m = 10.0 meV nm; W = 40 nm
hbar^2/2m0 = 38.0998 meV nm^2; a = hbar^2/2m = 952.50 meV nm^2
kso = 5.24937e-03 1/nm; 2kso = 1.04987e-02 1/nm; Eso = 0.02625 meV
L_pi = 299.24 nm = 0.299 um
L_pi for m/m0 = 0.05: 239.39 nm
E1 = 5.875 meV; E2 = 23.502 meV; E2-E1 = 17.626 meV; q = 0.2100
eps = -0.0131 meV: k+ = 0.008961, k- = -0.001538, kappa = 0.003712 1/nm
eps = 1.0000 meV: k+ = 0.038074, k- = 0.027575, kappa = 0.032824 1/nm
eps = 5.0000 meV: k+ = 0.077892, k- = 0.067393, kappa = 0.072642 1/nm
eps = 15.0000 meV: k+ = 0.130851, k- = 0.120352, kappa = 0.125601 1/nm
test: L = 200 nm, smoothing 5 nm, barrier 3 meV, width 10 nm
formula: theta = 2.099747 rad; cos^2(theta/2) = 0.247686
eps = 1 meV: T = 0.5305, theta = 2.099747 rad, analyzer fraction = 0.247686
eps = 5 meV: T = 0.9250, theta = 2.099747 rad, analyzer fraction = 0.247686
eps = 15 meV: T = 0.9964, theta = 2.099747 rad, analyzer fraction = 0.247686
eps = 1 meV: spin-reversal length from integration = 299.235 nm
eps = 15 meV: spin-reversal length from integration = 299.235 nm
Zeeman control: b = 0.7245 meV
Zeeman eps = 5 meV: theta = 2.1040 rad, bL/(a kappa) = 2.0997 rad
Zeeman eps = 15 meV: theta = 1.2127 rad, bL/(a kappa) = 1.2123 rad
mixing: subband shift at k=0 = -0.02625 meV; 1/6-1/pi^2 = 0.065345
S = 3.7019e-05; 32 S = 1.1846e-03; -(1/6-1/pi^2) q^2 = -2.8810e-03
mixing eps = 1 meV: (kappa W)^2 = 1.768, dk/2kso-1 = -2.8481e-03, L_pi = 300.09 nm
mixing eps = 15 meV: (kappa W)^2 = 25.286, dk/2kso-1 = -2.9017e-03, L_pi = 300.11 nm
mixing drift 1->15 meV: numeric -5.363e-05, formula -5.416e-05
beta = 1.0 1/eV; beta alpha^2/a = 1.050e-04
nonparabolic E = 6.875 meV: dk/2kso = 1.01386, L_pi = 295.15 nm
nonparabolic E = 20.875 meV: dk/2kso = 1.04186, L_pi = 287.21 nm
nonparabolic drift = 0.0280; ratio to mixing drift = 522
```
